# Why a Physisorbed Layer Can Lower a Metal Work Function: test program

```python
# RESULT UNDER TEST: a frozen closed-shell layer changes a metal work function by
#   dPhi = -(e^2/eps0) * Q * (h - z_im - 4*kappa*sigma^2),
#   Q = n(h) * sqrt(8*pi) * sigma * exp(2*kappa^2*sigma^2),
# through antisymmetry alone, without change of orbital populations.
# h: layer height above the jellium edge; z_im: image plane above that edge;
# n(h): bare-metal electron density at the layer; kappa: amplitude decay rate;
# sigma: rms thickness of the layer orbital density; Q: overlap charge per area.
# Lengths are in nm, energies in eV, densities are numbers of electrons.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal, solve_banded, block_diag
from pyscf import gto, scf

H2M = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
E_EPS = const.e / const.epsilon_0 * 1e9                # V nm
K_F, PHI, WIDTH = 12.0, 5.0, 0.05
HEIGHT, SIGMA, Z_IM = 0.23, 0.04, 0.07
DZ = 0.005
z = np.arange(-3.9, 3.9 + DZ / 2, DZ)
n_bulk = K_F**3 / (3 * np.pi**2)
e_fermi = H2M * K_F**2


def make_metal(width):
    """Diagonalize a slab with smooth barriers; vacuum energy is zero."""
    depth = e_fermi + PHI
    potential = -depth / (1 + np.exp((np.abs(z) - 2.0) / width))
    energy, vec = eigh_tridiagonal(
        potential + 2 * H2M / DZ**2, np.full(len(z) - 1, -H2M / DZ**2),
        select='v', select_range=(-depth - 1, -PHI))
    psi = vec / np.sqrt(DZ)
    k2 = (-PHI - energy) / H2M
    density = 2 * (psi**2) @ (k2 / (4 * np.pi))
    edge = density.sum() * DZ / n_bulk / 2
    # in-plane wavevectors grouped by how many slab states they occupy
    weights = (k2 - np.append(k2[1:], 0.0)) / (4 * np.pi)
    return dict(psi=psi, weights=weights, density=density, edge=edge)


def layer_orbital(metal, height, sigma):
    chi = np.exp(-(z - metal['edge'] - height)**2 / (4 * sigma**2))
    return chi / np.sqrt((chi**2).sum() * DZ)


def determinant_change(occupied, chi):
    """Density of the joint determinant minus the separate densities."""
    basis, _ = np.linalg.qr(np.column_stack([occupied, chi]) * np.sqrt(DZ))
    return (basis**2).sum(axis=1) / DZ - (occupied**2).sum(axis=1) - chi**2


def full_layer(metal, height, sigma, image=Z_IM):
    chi = layer_orbital(metal, height, sigma)
    change, charge, moment, largest = np.zeros_like(z), 0.0, 0.0, 0.0
    for j, weight in enumerate(metal['weights']):
        occupied = metal['psi'][:, :j + 1]
        projected = occupied @ (occupied.T @ chi * DZ)
        overlap = (chi * projected).sum() * DZ
        charge += 2 * weight * overlap
        moment += 2 * weight * (z * chi * projected).sum() * DZ
        largest = max(largest, overlap)
        change += 2 * weight * determinant_change(occupied, chi)
    distance = np.maximum(z - metal['edge'] - image, 0)
    shift = E_EPS * (distance * change).sum() * DZ
    return dict(dphi=shift, charge=charge, change=change, largest=largest,
                centroid=moment / charge - metal['edge'])


def tail_formula(metal, height, sigma, image=Z_IM):
    position = metal['edge'] + height
    log_n = np.log(metal['density'])
    n_here = np.exp(np.interp(position, z, log_n))
    kappa = -0.5 * np.interp(position, z, np.gradient(log_n, DZ))
    charge = n_here * np.sqrt(8 * np.pi) * sigma * np.exp(2 * (kappa * sigma)**2)
    lever = height - image - 4 * kappa * sigma**2
    return dict(n=n_here, kappa=kappa, charge=charge, lever=lever,
                centroid=height - 2 * kappa * sigma**2,
                dphi=-E_EPS * charge * lever)


metal = make_metal(WIDTH)
full = full_layer(metal, HEIGHT, SIGMA)
tail = tail_formula(metal, HEIGHT, SIGMA)
kappa_f = np.sqrt(PHI / H2M)

# Exact determinant identity, including all powers of the overlap.
chi = layer_orbital(metal, HEIGHT, SIGMA)
psi = metal['psi']
p_chi = psi @ (psi.T @ chi * DZ)
s2 = (chi * p_chi).sum() * DZ
identity = (chi - p_chi)**2 / (1 - s2) - chi**2
assert np.max(np.abs(identity - determinant_change(psi, chi))) < 1e-10
assert abs(full['change'].sum() * DZ) < 1e-9

# A single local exponential replaces many states, hence finite tolerances.
assert abs(tail['charge'] / full['charge'] - 1) < 0.15
assert abs(tail['centroid'] - full['centroid']) < 0.01
assert abs(tail['dphi'] / full['dphi'] - 1) < 0.20
assert full['dphi'] < 0
assert abs(tail['kappa'] / kappa_f - 1) < 0.25
far = full_layer(metal, 0.30, SIGMA)
decay_full = far['charge'] / full['charge']
decay_tail = np.exp(-2 * tail['kappa'] * (0.30 - HEIGHT))
assert abs(decay_full / decay_tail - 1) < 0.15

# A sufficiently diffuse orbital must reverse the sign.
diffuse = full_layer(metal, 0.77, 0.14)
diffuse_tail = tail_formula(metal, 0.77, 0.14)
assert diffuse_tail['lever'] < 0 and diffuse['dphi'] > 0

# Poisson's equation: integrate twice with the metal share at the image plane.
image_position = metal['edge'] + Z_IM
screened = np.where(z > image_position, full['change'], 0.0)
sheet = np.exp(-(z - image_position)**2 / (2 * 0.03**2))
screened -= sheet * screened.sum() / sheet.sum()
potential_energy = -E_EPS * np.cumsum(np.cumsum(screened)) * DZ**2
assert abs(potential_energy[-1] / full['dphi'] - 1) < 0.01

# Thomas-Fermi response: outside charge has its full lever, deep charge none.
q_tf = np.sqrt(E_EPS * 1.5 * n_bulk / e_fermi)


def screened_step(source):
    step = 0.002
    x = np.arange(-2.0, 1.0 + step / 2, step)
    bands = np.zeros((3, len(x)))
    bands[0, 1:] = bands[2, :-1] = 1 / step**2
    bands[1] = -2 / step**2 - q_tf**2 * (x < 0)
    bands[1, -1] = -1 / step**2
    rhs = np.zeros(len(x))
    rhs[np.argmin(np.abs(x - source))] = -1 / step
    return solve_banded((1, 1), bands, rhs)[-1]


outside_difference = screened_step(0.3) - screened_step(0.1)
deep_lever = screened_step(-0.3)
assert abs(outside_difference - 0.2) < 1e-3
assert abs(deep_lever) < 0.005

# Real orbitals: Mg at the origin, CH4 with three H atoms facing it.
BASIS = 'def2-tzvp'
A0 = const.physical_constants['Bohr radius'][0] * 1e9


def methane(distance_nm):
    c, bond = distance_nm * 10, 1.09
    atoms = [('C', (0, 0, c)), ('H', (0, 0, c + bond))]
    for angle in np.arange(3) * 2 * np.pi / 3:
        radius = bond * np.sqrt(8) / 3
        atoms.append(('H', (radius * np.cos(angle), radius * np.sin(angle),
                            c - bond / 3)))
    return atoms


def molecule(atoms):
    return gto.M(atom=atoms, basis=BASIS, unit='Angstrom', verbose=0)


mg_atom = [('Mg', (0, 0, 0))]
mg = scf.RHF(molecule(mg_atom)).run(conv_tol=1e-10)
ch4 = scf.RHF(molecule(methane(0.40))).run(conv_tol=1e-10)
assert mg.converged and ch4.converged
orbitals = block_diag(mg.mo_coeff[:, mg.mo_occ > 0],
                      ch4.mo_coeff[:, ch4.mo_occ > 0])
n_ao_mg = mg.mo_coeff.shape[0]
frozen_moment, populations = {}, {}
for distance in (0.40, 0.45, 0.50):
    pair = molecule(mg_atom + methane(distance))
    overlap = pair.intor('int1e_ovlp')
    z_matrix = pair.intor('int1e_r')[2]
    metric = orbitals.T @ overlap @ orbitals
    joint = 2 * orbitals @ np.linalg.solve(metric, orbitals.T)
    separate = 2 * orbitals @ orbitals.T
    frozen_moment[distance] = np.sum((joint - separate) * z_matrix) * A0 * 1e3
    populations[distance] = np.diag(joint @ overlap)[n_ao_mg:].sum()
    if distance == 0.40:
        relaxed = scf.RHF(pair)
        relaxed.conv_tol = 1e-9
        relaxed.kernel(dm0=joint)
        assert relaxed.converged
        relaxed_moment = np.sum((relaxed.make_rdm1() - separate)
                                * z_matrix) * A0 * 1e3
assert all(abs(value - 10) < 1e-8 for value in populations.values())
assert frozen_moment[0.40] < frozen_moment[0.45] < frozen_moment[0.50] < 0

# Sizes of neglected or uncertain effects.
image_low = full_layer(metal, HEIGHT, SIGMA, Z_IM - 0.02)['dphi']
image_high = full_layer(metal, HEIGHT, SIGMA, Z_IM + 0.02)['dphi']
sharp = full_layer(make_metal(0.03), HEIGHT, SIGMA)['dphi']
smooth = full_layer(make_metal(0.07), HEIGHT, SIGMA)['dphi']
EPS_LAYER, TEMPERATURE = 2.0, 300.0
thermal_energy = const.k * TEMPERATURE / const.e
thermal_exponent = thermal_energy * kappa_f * HEIGHT / PHI
thermal_change = np.pi**2 / 6 * thermal_exponent**2


def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}g} {unit}'.rstrip())


show('Fermi wavevector', K_F, 'nm^-1')
show('Bare work function', PHI, 'eV')
show('Fermi energy above band bottom', e_fermi, 'eV')
show('Bulk electron density', n_bulk, 'nm^-3')
show('Barrier width parameter', WIDTH, 'nm')
show('Layer height above jellium edge', HEIGHT, 'nm')
show('Layer orbital rms thickness', SIGMA, 'nm')
show('Image plane above jellium edge', Z_IM, 'nm')
show('e/eps0', E_EPS, 'V nm')
show('Electrons needed to cover Fermi disc', K_F**2 / (2 * np.pi), 'nm^-2')
show('Decay rate from work function', kappa_f, 'nm^-1')
show('Local tail decay rate', tail['kappa'], 'nm^-1')
show('Tail density at layer', tail['n'], 'nm^-3')
show('Overlap charge Q, formula', tail['charge'], 'electrons/nm^2')
show('Overlap charge Q, full', full['charge'], 'electrons/nm^2')
show('Overlap centroid, formula', tail['centroid'], 'nm')
show('Overlap centroid, full', full['centroid'], 'nm')
show('Compactness length 4*kappa*sigma^2', 4 * tail['kappa'] * SIGMA**2, 'nm')
show('Net lever length, formula', tail['lever'], 'nm')
show('Work-function change, formula', tail['dphi'], 'eV')
show('Work-function change, full', full['dphi'], 'eV')
show('Work-function change, full', full['dphi'] * const.e, 'J')
show('Final work function, full', PHI + full['dphi'], 'eV')
for height in (0.20, 0.26, 0.30):
    exact = full_layer(metal, height, SIGMA)['dphi']
    estimate = tail_formula(metal, height, SIGMA)['dphi']
    print(f'Change at height {height:.2f} nm: full {exact:.4g} eV, '
          f'formula {estimate:.4g} eV')
show('Q(0.30 nm)/Q(0.23 nm), full', decay_full)
show('Same ratio, exponential', decay_tail)
print('Diffuse test: height 0.77 nm, rms thickness 0.14 nm')
show('Diffuse test lever, formula', diffuse_tail['lever'], 'nm')
show('Diffuse test work-function change, full', diffuse['dphi'], 'eV')
show('Thomas-Fermi screening rate', q_tf, 'nm^-1')
show('Lever difference, outside sheets 0.2 nm apart', outside_difference, 'nm')
show('Lever of sheet 0.3 nm inside metal', deep_lever, 'nm')
show('Change with image plane at 0.05 nm', image_low, 'eV')
show('Change with image plane at 0.09 nm', image_high, 'eV')
show('Change with barrier width 0.03 nm', sharp, 'eV')
show('Change with barrier width 0.07 nm', smooth, 'eV')
show('Assumed layer relative permittivity', EPS_LAYER)
show('Change if fully reduced by permittivity', full['dphi'] / EPS_LAYER, 'eV')
show('Temperature', TEMPERATURE, 'K')
show('Relative thermal tail change, estimate', thermal_change)
show('Largest overlap S^2 for any in-plane state', full['largest'])
for distance, value in frozen_moment.items():
    print(f'Mg-CH4 frozen electron moment at {distance:.2f} nm: '
          f'{value:.4g} electron pm')
show('CH4 Mulliken population at 0.40 nm', populations[0.40], 'electrons', 8)
show('Mg-CH4 relaxed HF electron moment at 0.40 nm', relaxed_moment,
     'electron pm')
print('all assertions hold')
```

It prints:

```
Fermi wavevector: 12 nm^-1
Bare work function: 5 eV
Fermi energy above band bottom: 5.486 eV
Bulk electron density: 58.36 nm^-3
Barrier width parameter: 0.05 nm
Layer height above jellium edge: 0.23 nm
Layer orbital rms thickness: 0.04 nm
Image plane above jellium edge: 0.07 nm
e/eps0: 18.1 V nm
Electrons needed to cover Fermi disc: 22.92 nm^-2
Decay rate from work function: 11.46 nm^-1
Local tail decay rate: 13.39 nm^-1
Tail density at layer: 0.1883 nm^-3
Overlap charge Q, formula: 0.067 electrons/nm^2
Overlap charge Q, full: 0.06354 electrons/nm^2
Overlap centroid, formula: 0.1872 nm
Overlap centroid, full: 0.1891 nm
Compactness length 4*kappa*sigma^2: 0.08567 nm
Net lever length, formula: 0.07433 nm
Work-function change, formula: -0.09012 eV
Work-function change, full: -0.08932 eV
Work-function change, full: -1.431e-20 J
Final work function, full: 4.911 eV
Change at height 0.20 nm: full -0.1282 eV, formula -0.1206 eV
Change at height 0.26 nm: full -0.05554 eV, formula -0.05662 eV
Change at height 0.30 nm: full -0.02633 eV, formula -0.02672 eV
Q(0.30 nm)/Q(0.23 nm), full: 0.1597
Same ratio, exponential: 0.1535
Diffuse test: height 0.77 nm, rms thickness 0.14 nm
Diffuse test lever, formula: -0.289 nm
Diffuse test work-function change, full: 0.000278 eV
Thomas-Fermi screening rate: 16.99 nm^-1
Lever difference, outside sheets 0.2 nm apart: 0.2 nm
Lever of sheet 0.3 nm inside metal: 0.0003659 nm
Change with image plane at 0.05 nm: -0.111 eV
Change with image plane at 0.09 nm: -0.06796 eV
Change with barrier width 0.03 nm: -0.04053 eV
Change with barrier width 0.07 nm: -0.1967 eV
Assumed layer relative permittivity: 2
Change if fully reduced by permittivity: -0.04466 eV
Temperature: 300 K
Relative thermal tail change, estimate: 0.0003053
Largest overlap S^2 for any in-plane state: 0.01064
Mg-CH4 frozen electron moment at 0.40 nm: -2.521 electron pm
Mg-CH4 frozen electron moment at 0.45 nm: -1.039 electron pm
Mg-CH4 frozen electron moment at 0.50 nm: -0.4015 electron pm
CH4 Mulliken population at 0.40 nm: 10 electrons
Mg-CH4 relaxed HF electron moment at 0.40 nm: -7.395 electron pm
all assertions hold
```
